# Strength ratio of the Γ7 and Γ8 lines of ionized chalcogen donors: test program

```python
"""
Result under test: for a one-electron donor of Td symmetry in silicon,
dipole absorption 1s(A1) -> 1s(T2) reaches Gamma7 and Gamma8 with
strengths 1 : 2 when spin-orbit mixing with other levels is weak, no
magnetic field acts, and the light is linearly polarized or the ground
spins are unpolarized.

Symbols: lam = spin-orbit constant in lam*L.S within T2 (effective L=1);
g = coupling of Gamma8(T2) to Gamma8(E); D = A1-T2 dipole element;
strength = squared dipole element, summed over final states and averaged
over the ground states supplied. Energies in meV unless stated otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
one2 = np.eye(2)
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eps3 = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps3[i, j, k], eps3[i, k, j] = 1, -1

# ---- Td group acting on the six valleys and on spin ----
valley = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                   [0, -1, 0], [0, 0, 1], [0, 0, -1]])
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            R = np.zeros((3, 3))
            R[range(3), perm] = signs
            move = (valley @ R @ valley.T == 1).astype(float)
            q = Rotation.from_matrix(R * round(np.linalg.det(R))).as_quat()
            spin = q[3] * one2 - 1j * np.einsum('k,kab->ab', q[:3], sigma)
            group.append((R, move, np.kron(move, spin)))
assert len(group) == 24
flip = (valley @ valley.T == -1).astype(float)
reversal = {6: flip, 12: np.kron(flip, 1j * sigma[1])}


def random_hermitian(n):
    m = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return m + m.conj().T


def time_even(m):
    T = reversal[len(m)]
    return (m + T @ m.conj() @ T.conj().T) / 2


def invariant(m):
    c = 1 if len(m) == 6 else 2
    return time_even(sum(x[c] @ m @ x[c].conj().T for x in group) / 24)


def vector_operator(n):
    """Random Hermitian, time-even operator transforming as x, y, z."""
    c = 1 if n == 6 else 2
    m = [random_hermitian(n) for _ in range(3)]
    out = np.zeros((3, n, n), complex)
    for x in group:
        moved = np.array([x[c] @ a @ x[c].conj().T for a in m])
        out += np.einsum('ij,jab->iab', x[0], moved) / 24
    return np.array([time_even(a) for a in out])


def real_rank(matrices):
    rows = [np.r_[m.real.ravel(), m.imag.ravel()] for m in matrices]
    return np.linalg.matrix_rank(np.array(rows), tol=1e-8)


# ---- symmetry-adapted functions and the explicit Hamiltonian terms ----
basis = np.eye(6)
A1 = np.ones(6) / np.sqrt(6)
t = [1j * (basis[2*k] - basis[2*k+1]) / np.sqrt(2) for k in range(3)]
pair = [(basis[2*k] + basis[2*k+1]) / np.sqrt(2) for k in range(3)]
Ek = [(pair[(k+1) % 3] - pair[(k+2) % 3]) / np.sqrt(2) for k in range(3)]


def ketbra(a, b):
    return np.outer(a, np.conj(b))


PA = np.kron(ketbra(A1, A1), one2)
PT = np.kron(sum(ketbra(a, a) for a in t), one2)
PE = np.eye(12) - PA - PT
L = [sum(-1j * eps3[k, i, j] * ketbra(t[i], t[j])
         for i in range(3) for j in range(3)) for k in range(3)]
LS = sum(np.kron(L[k], sigma[k]) for k in range(3)) / 2
mix = sum(1j * np.kron(ketbra(t[k], Ek[k]), sigma[k]) for k in range(3))
mix = (mix + mix.conj().T) / np.sqrt(1.5)
terms = [PA, PE, PT, LS, mix]
for term in terms:
    assert np.allclose(invariant(term), term, atol=1e-12)
count_orbital = real_rank([invariant(random_hermitian(6)) for _ in range(12)])
sample = [invariant(random_hermitian(12)) for _ in range(12)]
count_spin = real_rank(sample)
assert count_orbital == 3 and count_spin == 5
assert real_rank(terms) == 5 and real_rank(sample + terms) == 5

# ---- dipole operator: allowed; with the same six valley states for A1 and
# T2, as here, only through intervalley elements. In real chalcogen donors the
# envelopes differ, and elements within one valley can also contribute. ----
d = vector_operator(6)
D = np.vdot(t[0], d[0] @ A1)
assert abs(D) > 1e-2 and abs(D.imag) < 1e-12
for i in range(3):
    assert np.allclose(d[i] @ A1, D * t[i], atol=1e-12)
diagonal_dipole = max(abs(np.diag(a)).max() for a in d)
assert diagonal_dipole < 1e-12
dipole = np.array([np.kron(a, one2) for a in d]) / D.real

# ---- example parameters (round, rough) ----
gap_A, gap_E, lam, g = 430.0, 30.0, 1.5, 1.5
strain, width, temperature = 0.1, 0.2, 10.0
gap_outer, zeta_outer, dipole_outer = 130.0, 1.0, 3.0


def hamiltonian(lam, g, shift=0.0):
    axial = np.kron(ketbra(t[2], t[2]), one2)
    return -gap_A*PA + gap_E*PE + lam*LS + g*mix + shift*axial


def levels(H):
    """Energies, all eigenvectors, index slices of T2 doublet and quartet."""
    e, v = np.linalg.eigh(H)
    if e[4] - e[3] > e[6] - e[5]:
        return e, v, slice(2, 4), slice(4, 8)
    return e, v, slice(6, 8), slice(2, 6)


def strength(final, operator, ground):
    amp = final.conj().T @ operator @ ground
    return np.sum(abs(amp)**2) / ground.shape[1]


def both(H, pol, dip=dipole, ground=None):
    e, v, two, four = levels(H)
    ground = v[:, :2] if ground is None else ground
    op = np.einsum('i,iab->ab', pol, dip)
    return np.array([strength(v[:, s], op, ground) for s in (two, four)])


def random_unit(n, complex_=True):
    a = rng.normal(size=n) + 1j * complex_ * rng.normal(size=n)
    return a / np.linalg.norm(a)


# ---- main result, both signs of lam, and the polarization law ----
for sign in (1, -1):
    H = hamiltonian(sign * lam, 0)
    e, v, two, four = levels(H)
    assert np.allclose(e[two], -sign * lam, atol=1e-9)
    assert np.allclose(e[four], sign * lam / 2, atol=1e-9)
    for _ in range(5):
        chi = random_unit(2)
        ground = np.kron(A1, chi)[:, None]
        assert np.allclose(both(H, random_unit(3, False), ground=ground),
                           [1/3, 2/3], atol=1e-9)
        assert np.allclose(both(H, random_unit(3)), [1/3, 2/3], atol=1e-9)
        pol = random_unit(3)
        ell = (-1j * np.cross(pol.conj(), pol)).real
        s = np.array([np.vdot(chi, a @ chi).real for a in sigma])
        assert np.isclose(both(H, pol, ground=ground)[0],
                          (1 - ell @ s) / 3, atol=1e-9)
up = np.kron(A1, [1, 0])[:, None]
circ_plus = both(hamiltonian(lam, 0), np.array([1, 1j, 0])/np.sqrt(2), ground=up)
circ_minus = both(hamiltonian(lam, 0), np.array([1, -1j, 0])/np.sqrt(2), ground=up)

# ---- strong mixing, general spin-dependent dipole: still isotropic ----
general = vector_operator(12)
H = hamiltonian(20, 10)
ref = both(H, np.array([0, 0, 1]), general)
for _ in range(5):
    assert np.allclose(both(H, random_unit(3), general), ref, rtol=1e-8)
assert abs(ref[1] / ref[0] - 2) > 1e-3

# ---- mixing with E ----
z_axis, x_axis = np.array([0, 0, 1]), np.array([1, 0, 0])
mixing_table = []
for coupling in (1.5, 5.0, 10.0):
    s7, s8 = both(hamiltonian(lam, coupling), z_axis)
    theta = 0.5 * np.arctan(2 * coupling / (gap_E - lam / 2))
    assert np.isclose(s8 / s7, 2 * np.cos(theta)**2, rtol=1e-8)
    mixing_table.append((coupling, s8 / s7))

# ---- strain: first-order change of the Gamma7 share ----
h = 1e-3
for pol, factor in ((z_axis, 4/9), (x_axis, -2/9)):
    slope = (both(hamiltonian(lam, 0, h), pol)[0]
             - both(hamiltonian(lam, 0, -h), pol)[0]) / (2 * h)
    assert np.isclose(slope, factor / (-1.5 * lam), rtol=1e-4)

# ---- five-atom tetrahedral model: mixing with an outer T2 level ----
# orbitals: central s, px, py, pz and one orbital on each of four neighbours
n = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
h_orb = np.diag([-1.0, 0.5, 0.5, 0.5, 0.2, 0.2, 0.2, 0.2])
h_orb[0, 4:] = h_orb[4:, 0] = -0.6
h_orb[1:4, 4:] = -0.7 * n.T
h_orb[4:, 1:4] = -0.7 * n
pos = np.zeros((3, 8, 8))
for i in range(3):
    pos[i, 0, i+1] = pos[i, i+1, 0] = 1.0
    pos[i, range(4, 8), range(4, 8)] = n[:, i]
so = np.zeros((16, 16), complex)
for k in range(3):
    orb = np.zeros((8, 8), complex)
    orb[1:4, 1:4] = -1j * eps3[k]
    so += np.kron(orb, sigma[k]) / 2
pos_spin = np.array([np.kron(a, one2) for a in pos])


def cluster_ratio(zeta):
    s7, s8 = both(np.kron(h_orb, one2) + zeta * so, z_axis, pos_spin)
    return s8 / s7


e, v = np.linalg.eigh(h_orb)
assert np.ptp(e[1:4]) < 1e-10 and np.ptp(e[5:8]) < 1e-10
excited = pos[0] @ v[:, 0]
u_in = v[:, 1:4] @ (v[:, 1:4].T @ excited)
u_out = v[:, 5:8] @ (v[:, 5:8].T @ excited)
D_in, D_out = np.linalg.norm(u_in), np.linalg.norm(u_out)
x_per_zeta = (u_in[1]/D_in) * (u_out[1]/D_out) * D_out / (D_in*(e[1]-e[5]))
h = 1e-3
slope_found = (cluster_ratio(h) - cluster_ratio(-h)) / (2 * h)
slope_formula = 6 * x_per_zeta
assert np.isclose(slope_found, slope_formula, rtol=1e-3)
assert abs((cluster_ratio(h) + cluster_ratio(-h)) / 2 - 2) < 1e-5

# ---- worked example ----
H = hamiltonian(lam, g)
e, v, two, four = levels(H)
s7, s8 = both(H, z_axis)
sE = strength(v[:, 8:12], dipole[2], v[:, :2])
assert np.isclose(s7 + s8 + sE, 1, atol=1e-9)
E7, E8, EE = e[two].mean()-e[0], e[four].mean()-e[0], e[8:].mean()-e[0]
hc = const.h * const.c / const.e * 1e12            # meV nm
kT = const.k * temperature / const.e * 1e3         # meV
area_ratio = s8 * E8 / (s7 * E7)
x = zeta_outer * dipole_outer / gap_outer
outer = [2 * ((1 + y/2) / (1 - y))**2 for y in (-x, x)]
strained = [both(hamiltonian(lam, g, strain), p) for p in np.eye(3)]
mean_strained = np.mean(strained, axis=0)
middle = (E7 + E8) / 2
grid = np.linspace(middle - 5, middle + 5, 40000)


def line(centre):
    return (width/(2*np.pi)) / ((grid - centre)**2 + width**2/4)


spectrum = grid * (s7 * line(E7) + s8 * line(E8))
read_ratio = spectrum[grid > middle].sum() / spectrum[grid < middle].sum()
log_pop = np.log10(3) - E7 / kT / np.log(10)

print("Allowed Hamiltonian constants without spin:", count_orbital)
print("Allowed Hamiltonian constants with spin:", count_spin)
print(f"Input A1-T2 separation: {gap_A:.0f} meV")
print(f"Input E level above T2: {gap_E:.0f} meV")
print(f"Input lam: {lam:.2f} meV; input g: {g:.2f} meV")
print(f"T2 splitting without E mixing: {1.5*lam:.3f} meV")
print(f"T2 splitting with E mixing: {E8-E7:.3f} meV")
print(f"Gamma7 line: {E7:.3f} meV = {hc/E7:.1f} nm")
print(f"Gamma8 line: {E8:.3f} meV = {hc/E8:.1f} nm")
print(f"Gamma8(E) line: {EE:.3f} meV")
s0 = both(hamiltonian(lam, 0), z_axis)
print(f"Shares without E mixing, Gamma7, Gamma8: {s0[0]:.4f}, {s0[1]:.4f}")
print(f"Strength ratio without E mixing: {s0[1]/s0[0]:.4f}")
print(f"Shares with E mixing, Gamma7, Gamma8, E: {s7:.5f}, {s8:.5f}, {sE:.5f}")
for coupling, r in mixing_table:
    print(f"Strength ratio for g = {coupling:.1f} meV: {r:.4f}")
print(f"Integrated absorption ratio, with photon energy: {area_ratio:.4f}")
print(f"Spin up, circular +: Gamma7, Gamma8 = {abs(circ_plus[0]):.4f}, {circ_plus[1]:.4f}")
print(f"Spin up, circular -: Gamma7, Gamma8 = {circ_minus[0]:.4f}, {circ_minus[1]:.4f}")
print(f"Input outer T2 level: {gap_outer:.0f} meV above, coupling {zeta_outer:.1f} meV")
print(f"Input outer dipole / D: {dipole_outer:.1f}; size of x: {x:.4f}")
print(f"Ratio with outer mixing, x < 0 and x > 0: {outer[0]:.3f}, {outer[1]:.3f}")
print(f"Five-atom model, slope of ratio found: {slope_found:.5f} per energy unit")
print(f"Five-atom model, slope from formula: {slope_formula:.5f} per energy unit")
print(f"Input strain shift of t_z: {strain:.2f} meV")
print(f"Strained ratio, polarization along z: {strained[2][1]/strained[2][0]:.3f}")
print(f"Strained ratio, polarization along x: {strained[0][1]/strained[0][0]:.3f}")
print(f"Strained ratio, direction average: {mean_strained[1]/mean_strained[0]:.4f}")
print(f"Input Lorentzian full width: {width:.2f} meV")
print(f"Area ratio read by cutting at midpoint, 10 meV window: {read_ratio:.3f}")
print(f"Input temperature: {temperature:.0f} K; kT = {kT:.3f} meV")
print(f"log10 of thermal T2/A1 population (T2 taken at Gamma7): {log_pop:.0f}")
print(f"Strength per upper state, Gamma7, Gamma8: {s7/2:.4f}, {s8/4:.4f}")
print(f"Thermalized emission ratio Gamma8/Gamma7, without photon-energy factor: {s8/s7*np.exp(-(E8-E7)/kT):.3f}")
print("OK")
```

Running it gives:

```
Allowed Hamiltonian constants without spin: 3
Allowed Hamiltonian constants with spin: 5
Input A1-T2 separation: 430 meV
Input E level above T2: 30 meV
Input lam: 1.50 meV; input g: 1.50 meV
T2 splitting without E mixing: 2.250 meV
T2 splitting with E mixing: 2.173 meV
Gamma7 line: 428.500 meV = 2893.4 nm
Gamma8 line: 430.673 meV = 2878.8 nm
Gamma8(E) line: 460.077 meV
Shares without E mixing, Gamma7, Gamma8: 0.3333, 0.6667
Strength ratio without E mixing: 2.0000
Shares with E mixing, Gamma7, Gamma8, E: 0.33333, 0.66493, 0.00174
Strength ratio for g = 1.5 meV: 1.9948
Strength ratio for g = 5.0 meV: 1.9462
Strength ratio for g = 10.0 meV: 1.8255
Integrated absorption ratio, with photon energy: 2.0049
Spin up, circular +: Gamma7, Gamma8 = 0.0000, 1.0000
Spin up, circular -: Gamma7, Gamma8 = 0.6667, 0.3333
Input outer T2 level: 130 meV above, coupling 1.0 meV
Input outer dipole / D: 3.0; size of x: 0.0231
Ratio with outer mixing, x < 0 and x > 0: 1.867, 2.144
Five-atom model, slope of ratio found: -1.06177 per energy unit
Five-atom model, slope from formula: -1.06177 per energy unit
Input strain shift of t_z: 0.10 meV
Strained ratio, polarization along z: 2.185
Strained ratio, polarization along x: 1.908
Strained ratio, direction average: 1.9948
Input Lorentzian full width: 0.20 meV
Area ratio read by cutting at midpoint, 10 meV window: 1.934
Input temperature: 10 K; kT = 0.862 meV
log10 of thermal T2/A1 population (T2 taken at Gamma7): -215
Strength per upper state, Gamma7, Gamma8: 0.1667, 0.1662
Thermalized emission ratio Gamma8/Gamma7, without photon-energy factor: 0.160
OK
```
